# Surface energy and surface stress of a solid are different quantities: test program

```python
"""
Result under test: for a solid, surface stress f and surface energy gamma obey
    f = gamma + d(gamma)/d(strain)   (uniaxial strain, gamma per current area),
and a slab can have gamma > 0 with f < 0 (compressive).
Model: simple cubic network, (001) slab, Morse bonds on neighbour shells.
    a = bulk lattice constant; phi1, phi2 = first- and second-shell bond energies
    gamma = -(phi1 + 4 phi2)/(2 a^2);  f = -r2 phi2'(r2)/(2 a^2), r2 = sqrt(2) a
Internal units: eV and nm. Positive f means tension.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar, root

J_M2 = const.e * 1e18          # one eV/nm^2 in J/m^2
GPA = const.e * 1e18           # one eV/nm^3 in GPa (1e27 / 1e9)
VECTORS = [(np.array(v), sum(x * x for x in v))
           for v in itertools.product((-1, 0, 1), repeat=3) if any(v)]


def bond(r, parameters):
    """Morse energy and its first and second derivatives."""
    depth, alpha, rest = parameters
    u = np.exp(-alpha * (r - rest))
    return (depth * (u * u - 2 * u), 2 * depth * alpha * (u - u * u),
            2 * depth * alpha**2 * (2 * u * u - u))


def active(wells):
    return [(v, wells[s]) for v, s in VECTORS if s in wells]


def bulk_energy(wells, ax, ay, az):
    cell = np.array([ax, ay, az])
    return 0.5 * sum(bond(np.linalg.norm(v * cell), p)[0]
                     for v, p in active(wells))


def lattice_constant(wells):
    def virial(a):
        return sum(a * np.sqrt(v @ v) * bond(a * np.sqrt(v @ v), p)[1]
                   for v, p in active(wells))
    return brentq(virial, 0.25, 0.31, xtol=1e-15)


def bulk_gap(wells, a, ax, ay):
    """Plane spacing of the bulk at given in-plane cell, zero normal stress."""
    return minimize_scalar(lambda c: bulk_energy(wells, ax, ay, c),
                           bounds=(0.9 * a, 1.1 * a), method="bounded",
                           options={"xatol": 1e-10}).x


def slab_sums(wells, ax, ay, heights):
    """Slab energy, height gradient, and x-force per edge length by layer."""
    n = len(heights)
    energy, gradient, edge = 0.0, np.zeros(n), np.zeros(n)
    for v, p in active(wells):
        up = v[2]
        source = slice(max(0, -up), n - max(0, up))
        target = slice(max(0, up), n - max(0, -up))
        dz = heights[target] - heights[source]
        r = np.sqrt((ax * v[0])**2 + (ay * v[1])**2 + dz**2)
        phi, slope, _ = bond(r, p)
        energy += 0.5 * phi.sum()
        gradient[source] -= slope * dz / r
        if v[0] == 1:              # bonds that cross a plane normal to x
            edge[source] += slope * ax / r / ay
    return energy, gradient, edge


def relaxed_heights(wells, a, ax, ay, n, kick=0.0):
    noise = np.random.default_rng(3).uniform(-1, 1, n - 1)
    start = a * np.arange(1, n) + kick * noise

    def residual(upper):
        return slab_sums(wells, ax, ay, np.append(0.0, upper))[1][1:]
    heights = np.append(0.0, root(residual, start, tol=1e-12).x)
    assert np.abs(slab_sums(wells, ax, ay, heights)[1]).max() < 1e-7
    return heights


def surface_energy(wells, a, ex=0.0, ey=0.0, n=8):
    """Excess energy per current area, from explicit slab and bulk sums."""
    ax, ay = a * (1 + ex), a * (1 + ey)
    heights = relaxed_heights(wells, a, ax, ay, n, kick=0.002)
    reference = bulk_energy(wells, ax, ay, bulk_gap(wells, a, ax, ay))
    return (slab_sums(wells, ax, ay, heights)[0] - n * reference) / (2 * ax * ay)


def stiffness(r_vector, p):
    r = np.linalg.norm(r_vector)
    along = np.outer(r_vector, r_vector) / r**2
    _, slope, curvature = bond(r, p)
    return curvature * along + slope / r * (np.eye(3) - along)


def slab_modes(wells, ax, ay, gap, n, phases):
    """Eigenvalues (mass times omega squared) at phases (kx ax, ky ay)."""
    matrix = np.zeros((len(phases), n, 3, n, 3), complex)
    for v, p in active(wells):
        k = stiffness(v * np.array([ax, ay, gap]), p)
        hop = np.exp(1j * phases @ v[:2])[:, None, None] * k
        for i in range(n):
            j = i + v[2]
            if 0 <= j < n:
                matrix[:, i, :, i, :] += k
                matrix[:, i, :, j, :] -= hop
    return np.linalg.eigvalsh(matrix.reshape(len(phases), 3 * n, 3 * n))


def bulk_modes(wells, ax, ay, gap, phases):
    matrix = np.zeros((len(phases), 3, 3), complex)
    for v, p in active(wells):
        k = stiffness(v * np.array([ax, ay, gap]), p)
        matrix += (1 - np.exp(1j * phases @ v))[:, None, None] * k
    return np.linalg.eigvalsh(matrix)


# ---- three model crystals differing only in the first-shell rest length ----
second_well = (0.18, 16.0, 0.390)
rest_lengths = {"compressive": 0.300, "neutral": 0.390 / np.sqrt(2),
                "tensile": 0.260}
step = 2e-4
results = {}
for name, rest in rest_lengths.items():
    wells = {1: (0.30, 10.0, rest), 2: second_well}
    a = lattice_constant(wells)
    gamma = surface_energy(wells, a)
    slope_x = (surface_energy(wells, a, step)
               - surface_energy(wells, a, -step)) / (2 * step)
    slope_biaxial = (surface_energy(wells, a, step, step)
                     - surface_energy(wells, a, -step, -step)) / (2 * step)
    heights = relaxed_heights(wells, a, a, a, 8, kick=0.002)
    layers = slab_sums(wells, a, a, heights)[2]
    f_cut = layers.sum() / 2
    r2 = np.sqrt(2) * a
    phi1, phi2 = bond(a, wells[1]), bond(r2, wells[2])
    gamma_formula = -(phi1[0] + 4 * phi2[0]) / (2 * a * a)
    f_formula = -r2 * phi2[1] / (2 * a * a)
    assert np.abs(np.diff(heights) - a).max() < 1e-8       # no relaxation
    assert abs(gamma - gamma_formula) < 1e-8
    assert abs(f_cut - f_formula) < 1e-7
    assert abs(gamma + slope_x - f_cut) < 1e-4             # difference error
    assert abs(gamma + slope_biaxial / 2 - f_cut) < 1e-4
    assert np.abs(layers[1:-1]).max() < 1e-6               # outer layers only
    results[name] = (wells, a, gamma, f_cut, slope_x)
assert results["compressive"][3] < 0 < results["tensile"][3]
assert abs(results["neutral"][3]) < 1e-7
assert all(item[2] > 0 for item in results.values())

wells, a, gamma, f, dgamma = results["compressive"]
r2 = np.sqrt(2) * a
phi1, phi2 = bond(a, wells[1]), bond(r2, wells[2])

# ---- elastic constants from finite differences of the bulk energy ----
h = 1e-4
e0 = bulk_energy(wells, a, a, a)
c11 = (bulk_energy(wells, a * (1 + h), a, a)
       + bulk_energy(wells, a * (1 - h), a, a) - 2 * e0) / h**2 / a**3
pair = (bulk_energy(wells, a * (1 + h), a * (1 + h), a)
        + bulk_energy(wells, a * (1 - h), a * (1 - h), a) - 2 * e0) / h**2 / a**3
c12 = pair / 2 - c11
biaxial = c11 + c12 - 2 * c12**2 / c11
plate = c11 - c12**2 / c11

# ---- local stability on a finite grid, zero wave vector excluded ----
grid = 2 * np.pi * np.arange(8) / 8
phases3 = np.array(list(itertools.product(grid, repeat=3)))[1:]
phases2 = np.array(list(itertools.product(grid, repeat=2)))[1:]
bulk_min = bulk_modes(wells, a, a, a, phases3).min()
slab_min = slab_modes(wells, a, a, a, 12, phases2).min()
assert bulk_min > 0 and slab_min > 0


# ---- the slab as a membrane: long-wave bending feels the tension 2f ----
def lowest(theta, n):
    return slab_modes(wells, a, a, a, n, np.array([[theta, 0.0]]))[0, 0]


theta = 0.004
tension = [6 * lowest(t, 6) / t**2 for t in (theta, 2 * theta)]
membrane = (4 * tension[0] - tension[1]) / 3
assert abs(membrane / (2 * f) - 1) < 2e-3


def buckling_length(n, low, high):
    return 2 * np.pi * a / brentq(lambda t: lowest(t, n), low, high, xtol=1e-9)


def plate_length(n):
    return 2 * np.pi * np.sqrt(plate * (n * a)**3 / 12 / (2 * abs(f)))


assert abs(buckling_length(40, 3e-4, 0.02) / plate_length(40) - 1) < 0.05
buckle12 = buckling_length(12, 0.002, 0.1)


# ---- a free film finds the lateral strain at which its edge force is zero ----
def film_strain(n):
    def total_force(e):
        side = a * (1 + e)
        z = relaxed_heights(wells, a, side, side, n)
        return slab_sums(wells, side, side, z)[2].sum()
    return brentq(total_force, -0.01, 0.02, xtol=1e-10)


def elastic_strain(n, stress):
    return -2 * stress / (biaxial * n * a)


assert abs(film_strain(40) / elastic_strain(40, f) - 1) < 0.05
strain12 = film_strain(12)
assert strain12 > 0 > elastic_strain(12, gamma)

# ---- neglected effect: vibrations at 300 K, leading quasi-harmonic order ----
temperature, mass_u = 300.0, 70.0
kt = const.k * temperature / const.e
offset = 2 * np.pi * (np.arange(8) + 0.5) / 8
plane = np.array(list(itertools.product(offset, repeat=2)))
space = np.array(list(itertools.product(
    offset, offset, 2 * np.pi * np.arange(24) / 24)))


def vibration(eigenvalues):
    """Mean over wave vectors of the summed mode free energies, in eV."""
    assert eigenvalues.min() > 0
    omega = np.sqrt(eigenvalues * J_M2 / (mass_u * const.atomic_mass))
    x = const.hbar * omega / (const.k * temperature)
    return kt * (x / 2 + np.log1p(-np.exp(-x))).sum() / len(eigenvalues)


def bulk_free(e):
    side = a * (1 + e)
    gap = bulk_gap(wells, a, side, side)
    return (bulk_energy(wells, side, side, gap)
            + vibration(bulk_modes(wells, side, side, gap, space)))


def excess_vibration(e, n=12):
    side = a * (1 + e)
    gap = bulk_gap(wells, a, side, side)
    return (vibration(slab_modes(wells, side, side, gap, n, plane))
            - n * vibration(bulk_modes(wells, side, side, gap, space)))


def excess_free(e):
    area = (a * (1 + e))**2
    return 2 * area * surface_energy(wells, a, e, e) + excess_vibration(e)


x12, x16 = excess_vibration(0.0), excess_vibration(0.0, 16)
assert abs(x12 - x16) < 0.01 * abs(x12)
expansion = minimize_scalar(bulk_free, bounds=(-0.01, 0.03), method="bounded",
                            options={"xatol": 1e-7}).x
warm_area = (a * (1 + expansion))**2
gamma_warm = excess_free(expansion) / (2 * warm_area)
f_warm = ((1 + expansion) * (excess_free(expansion + 1e-3)
          - excess_free(expansion - 1e-3)) / 2e-3 / (4 * warm_area))

# ---- neglected effect: second-shell well also acting on third neighbours ----
longer = {**wells, 3: second_well}
a3 = lattice_constant(longer)
gamma3 = surface_energy(longer, a3)
z3 = relaxed_heights(longer, a3, a3, a3, 8)
f3 = slab_sums(longer, a3, a3, z3)[2].sum() / 2
assert gamma3 > 0 > f3

# ---- numbers for the worked example ----
for shell in (1, 2):
    depth, alpha, rest = wells[shell]
    print(f"shell {shell} well depth: {depth:.2f} eV")
    print(f"shell {shell} inverse width: {alpha:.1f} 1/nm")
    print(f"shell {shell} rest length: {rest:.3f} nm")
print(f"lattice constant a: {a:.5f} nm")
print(f"second-neighbour distance: {r2:.5f} nm")
print(f"phi1: {phi1[0]:.5f} eV")
print(f"phi2: {phi2[0]:.5f} eV")
print(f"T1 = a phi1': {a * phi1[1]:.5f} eV")
print(f"T2 = r2 phi2': {r2 * phi2[1]:.5f} eV")
print(f"surface energy: {gamma:.4f} eV/nm^2")
print(f"surface energy, converted: {gamma * J_M2:.4f} J/m^2")
print(f"d gamma/d strain_xx: {dgamma:.4f} eV/nm^2")
print(f"surface stress: {f:.4f} eV/nm^2")
print(f"surface stress, converted: {f * J_M2:.4f} N/m")
print(f"half membrane tension from bending: {membrane / 2:.4f} eV/nm^2")
for name in ("neutral", "tensile"):
    w, aa, g, s, d = results[name]
    print(f"{name}: shell 1 rest length {w[1][2]:.5f} nm")
    print(f"{name}: lattice constant {aa:.5f} nm")
    print(f"{name}: surface energy {g:.4f} eV/nm^2")
    print(f"{name}: d gamma/d strain_xx {d:.4f} eV/nm^2")
    print(f"{name}: surface stress {s + 0.0:.4f} eV/nm^2")
print(f"C11: {c11 * GPA:.1f} GPa")
print(f"C12: {c12 * GPA:.1f} GPa")
print(f"bulk modulus: {(c11 + 2 * c12) / 3 * GPA:.1f} GPa")
print(f"biaxial modulus Y: {biaxial * GPA:.1f} GPa")
print(f"12-layer thickness 12a: {12 * a:.3f} nm")
print(f"12-layer free strain, computed: {100 * strain12:.4f} %")
print(f"12-layer strain from f: {100 * elastic_strain(12, f):.4f} %")
print(f"12-layer strain if f = gamma: {100 * elastic_strain(12, gamma):.4f} %")
print(f"12-layer buckling length along x, computed: {buckle12:.1f} nm")
print(f"12-layer buckling length along x, plate: {plate_length(12):.1f} nm")
print(f"lowest bulk grid stiffness: {bulk_min:.2f} eV/nm^2")
print(f"lowest slab grid stiffness: {slab_min:.2f} eV/nm^2")
print(f"vibration test temperature: {temperature:.0f} K")
print(f"vibration test atomic mass: {mass_u:.0f} u")
print(f"thermal in-plane strain, static gaps: {100 * expansion:.3f} %")
print(f"surface free energy, warm, static gaps: {gamma_warm:.3f} eV/nm^2")
print(f"surface stress, warm, static gaps: {f_warm:.3f} eV/nm^2")
print(f"third shell added: a = {a3:.5f} nm")
print(f"third shell added: gamma = {gamma3:.3f} eV/nm^2")
print(f"third shell added: f = {f3:.3f} eV/nm^2")
print("checks complete")
```

Running it gives:

```
shell 1 well depth: 0.30 eV
shell 1 inverse width: 10.0 1/nm
shell 1 rest length: 0.300 nm
shell 2 well depth: 0.18 eV
shell 2 inverse width: 16.0 1/nm
shell 2 rest length: 0.390 nm
lattice constant a: 0.28073 nm
second-neighbour distance: 0.39701 nm
phi1: -0.28645 eV
phi2: -0.17797 eV
T1 = a phi1': -0.43399 eV
T2 = r2 phi2': 0.21700 eV
surface energy: 6.3338 eV/nm^2
surface energy, converted: 1.0148 J/m^2
d gamma/d strain_xx: -7.7105 eV/nm^2
surface stress: -1.3767 eV/nm^2
surface stress, converted: -0.2206 N/m
half membrane tension from bending: -1.3767 eV/nm^2
neutral: shell 1 rest length 0.27577 nm
neutral: lattice constant 0.27577 nm
neutral: surface energy 6.7061 eV/nm^2
neutral: d gamma/d strain_xx -6.7061 eV/nm^2
neutral: surface stress -0.0000 eV/nm^2
tensile: shell 1 rest length 0.26000 nm
tensile: lattice constant 0.27403 nm
tensile: surface energy 6.7498 eV/nm^2
tensile: d gamma/d strain_xx -6.1272 eV/nm^2
tensile: surface stress 0.6226 eV/nm^2
C11: 134.8 GPa
C12: 36.2 GPa
bulk modulus: 69.1 GPa
biaxial modulus Y: 151.6 GPa
12-layer thickness 12a: 3.369 nm
12-layer free strain, computed: 0.0878 %
12-layer strain from f: 0.0864 %
12-layer strain if f = gamma: -0.3975 %
12-layer buckling length along x, computed: 182.9 nm
12-layer buckling length along x, plate: 188.8 nm
lowest bulk grid stiffness: 37.20 eV/nm^2
lowest slab grid stiffness: 30.24 eV/nm^2
vibration test temperature: 300 K
vibration test atomic mass: 70 u
thermal in-plane strain, static gaps: 0.654 %
surface free energy, warm, static gaps: 6.035 eV/nm^2
surface stress, warm, static gaps: -1.528 eV/nm^2
third shell added: a = 0.27495 nm
third shell added: gamma = 8.679 eV/nm^2
third shell added: f = -4.273 eV/nm^2
checks complete
```
